# Compressibility sum rule and local field factor of the electron gas

## A gas without exchange and correlation

Take free electrons at zero temperature in a potential energy \(U(\mathbf r)\) that varies slowly on the scale of their wavelength. Hartree atomic units are used throughout. Each small region is filled up to a local Fermi wave number, and equilibrium requires the same chemical potential everywhere:

\[
\tfrac12 k_F(\mathbf r)^2+U(\mathbf r)=\mu,\qquad n=\frac{k_F^3}{3\pi^2}.
\]

A small \(U\) of zero average changes \(k_F^2/2\) by \(-U\). Since \(dn/dk_F=k_F^2/\pi^2\) and \(d(k_F^2/2)=k_F\,dk_F\),

\[
\delta n=-N_0U,\qquad N_0=\frac{k_F}{\pi^2}.
\]

Now let \(U\) be the sum of an external part \(V\) and the electrostatic potential energy \(v\,\delta n\) produced by the displaced electrons, with \(v(q)=4\pi/q^2\) at wave number \(q\). Then \(V=U-v\,\delta n=(1+vN_0)U\). The static dielectric function is the ratio of external to total electrostatic potential:

\[
\epsilon=\frac{V}{U}=1+\frac{k_{TF}^2}{q^2},\qquad k_{TF}^2=4\pi N_0=\frac{4k_F}{\pi}.
\]

The factor \(1/N_0\) is the rise of the local chemical potential per unit density. In an interacting gas that rise is changed by exchange and correlation, and the same quantity fixes the compressibility. This is the content of the sum rule.

## Statement and assumptions

The system is an unpolarized uniform electron liquid in three dimensions, at zero temperature, on a rigid neutralizing background. Let \(e(n)\) be its energy per electron, with the background density equal to \(n\), and let \(\kappa\) be the compressibility derived from \(e(n)\). The free-gas value is \(\kappa_0\). The sum rule is

\[
\lim_{q\to0}\frac{q^2}{k_{TF}^2}\,[\epsilon(q,0)-1]=\frac{\kappa}{\kappa_0}. \tag{1}
\]

This is the meaning of "\(\epsilon\) tends to \(1+(k_{TF}^2/q^2)\kappa/\kappa_0\)". The coefficient of \(1/q^2\) is fixed; the constant term is not, as shown below.

The frequency is set to zero before \(q\). In the opposite order the result differs even for free electrons. A force \(-i\mathbf qU\) at frequency \(\omega\) gives the displacement \(\mathbf x=i\mathbf qU/\omega^2\), hence \(\delta n=-n\,i\mathbf q\cdot\mathbf x=nq^2U/\omega^2\) and \(\epsilon=1-v\,\delta n/U=1-4\pi n/\omega^2\). The electrons then have no time to reach the equilibrium that compressibility describes.

## Response from the energy

Let \(F[n]\) be the lowest expectation value of kinetic energy plus electron repulsion among states of density \(n(\mathbf r)\). Remove from it the classical electrostatic energy of \(n\) and call the rest \(A[n]\). With \(T_s\) the kinetic energy of non-interacting electrons of the same density, \(A=T_s+E_{xc}\), which defines \(E_{xc}\).

For a fixed background of density \(n_0\), all classical electrostatic terms combine into the energy of the net charge, so with \(\delta n=n-n_0\)

\[
E[n]=A[n]+\frac12\iint\frac{\delta n(\mathbf r)\,\delta n(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r'+\int V\,n\,d\mathbf r .
\]

Minimization at fixed electron number gives

\[
\frac{\delta A}{\delta n(\mathbf r)}+\int\frac{\delta n(\mathbf r')}{|\mathbf r-\mathbf r'|}d\mathbf r'+V(\mathbf r)=\mu .
\]

Assume that the ground state without \(V\) is uniform and that \(A\) has a second functional derivative there. By translation invariance this derivative depends on \(\mathbf r-\mathbf r'\); call its Fourier transform \(K(q)\). To first order, at \(q\neq0\),

\[
K\,\delta n+v\,\delta n+V=0 .
\]

The total electrostatic potential energy is therefore \(U=V+v\,\delta n=-K\,\delta n\), while \(V=-(K+v)\,\delta n\). The response to \(U\), called the proper response, is \(\Pi=\delta n/U=-1/K\), and

\[
\epsilon=\frac VU=1+\frac{v}{K}=1-v\,\Pi . \tag{2}
\]

## The long-wavelength limit of K

For a uniform density in volume \(\Omega\), the classical terms cancel against the background and \(A=\Omega\,g(n)\), with \(g(n)=n\,e(n)\). Raising the density uniformly by \(\eta\) costs, at second order, \(\tfrac12\Omega g''\eta^2\). The same cost written with the kernel is \(\tfrac12\Omega K(0)\eta^2\). Hence \(K(0)=g''(n)\).

The proof needs \(K(q)\) for small but non-zero \(q\). The assumption is that \(K\) is continuous at \(q=0\). Physically, a region much shorter than \(2\pi/q\) but much longer than the range of correlations should have the energy of a uniform neutral liquid at the local density. Removing the classical electrostatic energy is essential: the second derivative of \(F\) itself is \(K+v\), which diverges as \(q\to0\). The continuity of \(K\) is a locality property of the liquid, not a consequence of the algebra. It is checked below to first order in the interaction.

Now the compressibility. With \(E=N e(N/\Omega)\) and \(\partial n/\partial\Omega=-n/\Omega\),

\[
P=-\frac{\partial E}{\partial\Omega}=n^2e',\qquad
\frac1\kappa=-\Omega\frac{\partial P}{\partial\Omega}=n\frac{dP}{dn}=n^2(2e'+ne'').
\]

The bracket is \((ne)''=g''\). Therefore \(K(0)=1/(n^2\kappa)\).

For free electrons \(e=\tfrac3{10}k_F^2\), which is proportional to \(n^{2/3}\). Thus \((ne)'=\tfrac53e=k_F^2/2\), and \((ne)''=k_F\,dk_F/dn=\pi^2/k_F=1/N_0\). This gives \(\kappa_0=N_0/n^2\), and

\[
\frac vK\;\to\;\frac{4\pi}{q^2}\,n^2\kappa=\frac{4\pi N_0}{q^2}\,\frac{\kappa}{\kappa_0}
=\frac{k_{TF}^2}{q^2}\,\frac{\kappa}{\kappa_0}.
\]

With (2) this is the sum rule (1), provided \(1/\kappa\neq0\).

## Free response at finite wave number

Let \(U\) have the form \(Ue^{i\mathbf q\cdot\mathbf r}\), with \(\mathbf q\) along \(z\). It connects the states \(\mathbf k_\pm=\mathbf k\pm\mathbf q/2\). Let \(\rho_{\mathbf k}\) be the induced density-matrix element between \(\mathbf k_+\) and \(\mathbf k_-\), for one spin. A stationary density matrix commutes with the one-electron Hamiltonian; to first order,

\[
(\varepsilon_+-\varepsilon_-)\rho_{\mathbf k}+U(f_--f_+)=0,
\qquad \rho_{\mathbf k}=\frac{U F_{\mathbf k}}{\Delta_{\mathbf k}},
\]

where \(f\) is the occupation, \(F_{\mathbf k}=f_--f_+\), and \(\Delta_{\mathbf k}=\varepsilon_--\varepsilon_+=-qk_z\). Summing over spin, \(\Pi_0=2\int\frac{d^3k}{(2\pi)^3}F_{\mathbf k}/\Delta_{\mathbf k}\).

Set \(k_F=1\) for the moment. At fixed \(k_z=z>0\), \(F=1\) when the squared transverse momentum lies between \(1-(z+q/2)^2\) and \(1-(z-q/2)^2\), with negative limits replaced by zero. The width is \(2zq\) for \(z<1-q/2\), and \(1-(z-q/2)^2\) from there to \(1+q/2\). The transverse area is \(\pi\) times the width. Negative \(z\) contributes equally, because \(F\) and \(\Delta\) both change sign. Thus

\[
\Pi_0=-\frac{1}{2\pi^2q}\left[2q\Big(1-\frac q2\Big)+\int_{1-q/2}^{1+q/2}\frac{1-(z-q/2)^2}{z}\,dz\right].
\]

In the last integral put \(z=1+q/2-u\), with \(0<u<q\). The numerator is \(2u-u^2\), and \(1/z=1-(q/2-u)+\dots\). Through order \(q^3\) the integral is

\[
\int_0^q\big[2u-u^2-2u(q/2-u)\big]du=q^2-\frac{q^3}{3}+\frac{q^3}{6}=q^2-\frac{q^3}{6}.
\]

Restoring \(k_F\),

\[
\Pi_0=-N_0\left(1-\frac{q^2}{12k_F^2}+\dots\right). \tag{3}
\]

The limit agrees with the opening calculation. The correction, multiplied by \(v\), adds the constant \(-k_{TF}^2/(12k_F^2)\) to the free-gas \(\epsilon\). This is why (1) does not fix the constant term.

## The coefficient of the local field factor

The local field factor \(G_+\) describes the reduction of the average electrostatic interaction by exchange and correlation. It is defined by

\[
\delta n=\Pi_0\,[V+v(1-G_+)\,\delta n].
\]

Dividing by \(\Pi_0\,\delta n\) and inserting \(V/\delta n=-(K+v)\) gives

\[
\frac1{\Pi_0}=-K-v+v-vG_+,\qquad K=-\frac1{\Pi_0}-vG_+ .
\]

As \(q\to0\), the left side tends to \((ne)''\) and \(-1/\Pi_0\) tends to \(1/N_0\), the second derivative of the free kinetic energy density. Their difference contains the remaining energy per electron, \(e_{xc}=e-\tfrac3{10}k_F^2\). Hence \(-vG_+\to d^2(ne_{xc})/dn^2\), or

\[
G_+(q,0)=-\frac{q^2}{4\pi}\,\frac{d^2(ne_{xc})}{dn^2}+o(q^2). \tag{4}
\]

Here \(e_{xc}\) includes the part of the kinetic energy due to correlation. Write \(G_+=\gamma q^2/k_F^2\) at small \(q\). Multiplying \(K(0)=1/N_0+d^2(ne_{xc})/dn^2\) by \(N_0\) gives

\[
\frac{\kappa_0}{\kappa}=1+N_0\frac{d^2(ne_{xc})}{dn^2}=1-\gamma\,\frac{k_{TF}^2}{k_F^2}. \tag{5}
\]

A positive \(\gamma\) means that exchange and correlation lower the cost of a density change. The gas is then softer than the free gas, and while \(\kappa\) stays positive it screens more strongly at long wavelength.

## Exchange: the thermodynamic side

The exchange energy per volume is

\[
g_x=-\iint\frac{d^3k\,d^3p}{(2\pi)^6}\,\frac{4\pi f_{\mathbf k}f_{\mathbf p}}{|\mathbf k-\mathbf p|^2},
\]

where a factor 2 for spin has cancelled the \(\tfrac12\) for pairs. Let \(J\) be the integral of \(|\mathbf k-\mathbf p|^{-2}\) over both Fermi spheres. Increasing \(k_F\) adds a shell to either sphere, so \(dJ/dk_F=2\cdot4\pi k_F^2\,j\), where \(j\) is the integral over one sphere seen from a point on its surface. In spherical coordinates about that point the radius runs to \(2k_F\cos\theta\), and

\[
j=2\pi\int_0^1 2k_F\cos\theta\;d(\cos\theta)=2\pi k_F .
\]

Thus \(dJ/dk_F=16\pi^2k_F^3\), \(J=4\pi^2k_F^4\), and \(g_x=-k_F^4/(4\pi^3)\). With \(dk_F/dn=\pi^2/k_F^2\),

\[
\frac{dg_x}{dn}=-\frac{k_F}{\pi},\qquad \frac{d^2g_x}{dn^2}=-\frac{\pi}{k_F^2}.
\]

By (4), exchange alone should give \(G_x\to q^2/(4k_F^2)\), that is \(\gamma=\tfrac14\).

## Exchange: the response side

The same number can be obtained from the response, without assuming that \(K\) is continuous. To first order in the interaction, the proper response follows from the Hartree–Fock equations; correlation enters at higher order. Exchange shifts the energies by \(\Sigma_{\mathbf k}=-\int_p w f_{\mathbf p}\) and adds \(-\int_p w\rho_{\mathbf p}\) to \(U\), with \(w=4\pi/|\mathbf k-\mathbf p|^2\) and \(\int_p=\int d^3p/(2\pi)^3\). The energy difference \(\Delta_{\mathbf k}\) changes by \(-\int_p wF_{\mathbf p}\). Expanding \(\rho_{\mathbf k}\) to first order in \(w\),

\[
\rho^{(1)}_{\mathbf k}=U F_{\mathbf k}\int_p wF_{\mathbf p}\left[\frac1{\Delta_{\mathbf k}^2}-\frac1{\Delta_{\mathbf k}\Delta_{\mathbf p}}\right].
\]

The first term comes from the energy shift, the second from the induced exchange potential. Sum over \(\mathbf k\) and spin, and average with the expression in which \(\mathbf k\) and \(\mathbf p\) are exchanged. The bracket becomes \(\tfrac12(1/\Delta_{\mathbf k}-1/\Delta_{\mathbf p})^2\), so

\[
\Pi_1=\frac1{q^2}\int_k\int_p wF_{\mathbf k}F_{\mathbf p}\,\frac{(k_z-p_z)^2}{k_z^2p_z^2}.
\]

Counting powers of momentum shows that \(\Pi_1\) depends only on \(q/k_F\), so set \(k_F=1\). Write \(z=k_z\), \(y=p_z\). As \(q\to0\), the squared transverse momenta approach \(s=1-z^2\) and \(t=1-y^2\), within ranges \(2|z|q\) and \(2|y|q\). The average of \(1/|\mathbf k-\mathbf p|^2\) over the angle between the transverse momenta is \(1/\sqrt{a^2-b^2}\), with \(a=(z-y)^2+s+t=2(1-zy)\) and \(b=2\sqrt{st}\). Then

\[
a^2-b^2=4[(1-zy)^2-(1-z^2)(1-y^2)]=4(z-y)^2 .
\]

Each transverse integral is \(\pi\) times its range, so together they give \(4\pi\cdot4\pi^2q^2|zy|/(2|z-y|)\), with the sign of \(zy\) from \(F_{\mathbf k}F_{\mathbf p}\). Hence

\[
\Pi_1\to\frac{8\pi^3}{(2\pi)^6}\int_{-1}^1\!\int_{-1}^1\frac{|z-y|}{zy}\,dz\,dy .
\]

Combine the four sign choices before integrating. This cancels the poles along the lines \(z=0\) and \(y=0\) and leaves only an integrable singularity at the origin \(z=y=0\). The double integral is

\[
2\int_0^1\!\int_0^1\frac{|z-y|-(z+y)}{zy}\,dz\,dy=-4\int_0^1\!\int_0^1\frac{dz\,dy}{\max(z,y)}=-8,
\]

because \(|z-y|-(z+y)=-2\min(z,y)\), and the last integral equals \(2\int_0^1dz\,(1/z)\,z=2\). So \(\Pi_1\to-1/\pi^3\).

Expanding \(K=-1/(\Pi_0+\Pi_1)\) gives the first-order term \(\Pi_1/\Pi_0^2\to-(1/\pi^3)(\pi^4/k_F^2)=-\pi/k_F^2\), equal to the thermodynamic result. To this order the locality assumption holds.

Numerical integration at finite \(q\) supports the limit. At \(q/k_F=0.8,\,0.4,\,0.2\), the ratio of \(G_x\) to \(q^2/(4k_F^2)\) is 1.098, 1.023 and 1.006.

## Worked example at \(r_s=2\)

The density parameter \(r_s\) is the radius of a sphere holding one electron on average. The correlation energy is taken from the Perdew–Wang parametrization, so the results carry its approximations. At \(r_s=2\) bohr, \(k_F=0.9596\) bohr\(^{-1}\) and \(N_0=0.09723\) Ha\(^{-1}\) bohr\(^{-3}\). The second derivative of \(ne_{xc}\) is

\[
-3.412-0.242=-3.654\ \text{Ha bohr}^3,
\]

with exchange first and correlation second. From (4) and (5),

\[
\gamma=\frac{0.9596^2\times3.654}{4\pi}=0.268,\qquad
\frac{\kappa_0}{\kappa}=1-0.09723\times3.654=0.645 .
\]

The compressibility is thus 1.55 times the free-gas value. The bulk modulus of the gas, \(1/\kappa\), is \(0.00916\times0.645=0.00591\) Ha bohr\(^{-3}\), or about 174 GPa.

At \(q=0.2k_F\), with \(k_{TF}^2=1.2218\) bohr\(^{-2}\), the sum-rule expression gives

\[
\epsilon\approx1+\frac{1.2218}{(0.2\times0.9596)^2}\times1.551=52.4 .
\]

Setting \(G_+=0\), which is the random phase approximation, makes \(K=-1/\Pi_0\) and \(\epsilon=1-v\Pi_0\). The limiting form with \(\kappa=\kappa_0\) gives \(1+33.17=34.2\); including the correction in (3) gives \(1+33.17\,(1-0.04/12)=34.1\).

A separate calculation imposes a weak cosine potential on Bloch electrons, builds their density, and reconstructs the external potential in the local density approximation. It gives 52.2. That approximation makes the exchange-correlation kernel independent of \(q\), so this tests the response relations, not locality. Nor is it the finite-\(q\) value for the gas: the factor 1.006 found above for the exchange kernel at \(q=0.2k_F\) would alone move it to 52.3. The small difference follows from (3): \(N_0K=\kappa_0/\kappa+q^2/(12k_F^2)\), which changes \(\epsilon-1\) by the relative amount \(-(q^2/12k_F^2)\,\kappa/\kappa_0=-0.5\%\) at leading order.

## Negative compressibility

The same parametrization gives:

| \(r_s\) (bohr) | \(\gamma\) | \(\kappa_0/\kappa\) |
|---|---|---|
| 1 | 0.260 | 0.828 |
| 2 | 0.268 | 0.645 |
| 4 | 0.280 | 0.256 |
| 5 | 0.286 | 0.052 |
| 6 | 0.291 | −0.157 |
| 8 | 0.299 | −0.589 |

Over the range of the table the coefficient \(\gamma\) stays within 20% of its exchange value \(\tfrac14\), while \(k_{TF}^2/k_F^2=4/(\pi k_F)\) grows in proportion to \(r_s\). By (5), the ratio \(\kappa_0/\kappa\) therefore falls, and it changes sign, together with \(1/\kappa\), near \(r_s=5.25\) bohr. Other common parametrizations of the correlation energy place this zero between 5.24 and 5.28 bohr and give \(\kappa_0/\kappa\) at \(r_s=8\) bohr between −0.58 and −0.59. There \(K(0)=0\), and \(\epsilon\) diverges faster than \(1/q^2\), so (1) has no finite limit.

Beyond this point \(\epsilon=(K+v)/K\) is negative at small \(q\). At \(r_s=8\) bohr and \(q=0.2k_F\), the Bloch-state calculation in the local density approximation gives \(\epsilon\approx-226\); the \(q\) dependence of the first-order exchange kernel would shift this to about \(-223\). This does not by itself make the uniform state unstable. The energy cost of a density wave is governed by \(K+v\), and at small \(q\) the positive \(v\) dominates. The rigid background matters here: if it could follow the electrons at no cost, the term \(v\) would be absent and a negative \(K\) would mean instability.

The interaction between two static test charges of the electron's charge, screened by the gas, is

\[
\frac v\epsilon=\frac{vK}{K+v}\;\to\;K(0)=\frac1{N_0}\frac{\kappa_0}{\kappa}\qquad(q\to0).
\]

At \(r_s=2\) bohr this is \(0.645/0.09723=6.63\) Ha bohr\(^3\). For negative \(\kappa\) the limit is negative: the gas overscreens the charges at long wavelength.

## Computed values

```
rs = 2.0 bohr, n = 0.029842 bohr^-3
kF = 0.95958 bohr^-1, kTF^2 = 1.22177 bohr^-2
N0 = 0.097226 Ha^-1 bohr^-3
d2(n exc)/dn2 = -3.65389 Ha bohr^3
exchange part = -3.41184 Ha bohr^3
correlation part = -0.24205 Ha bohr^3
gamma (G+ = gamma q^2/kF^2) = 0.26774
kappa0/kappa = 0.64475
kappa/kappa0 = 1.55099
1/kappa = 0.005905 Ha bohr^-3 = 173.744 GPa
1/kappa0 = 0.009159 Ha bohr^-3
limit of v/epsilon at q -> 0 = 6.6315 Ha bohr^3
Density table: rs (bohr), gamma, kappa0/kappa
  1.0  0.25996  0.82754
  2.0  0.26774  0.64475
  3.0  0.27447  0.45372
  4.0  0.28046  0.25572
  5.0  0.28586  0.05174
  6.0  0.29077  -0.15744
  8.0  0.29936  -0.58885
1/kappa changes sign at rs = 5.250 bohr
Bloch-state test: rs, q/kF, epsilon, (epsilon-1)q^2/kTF^2, kappa/kappa0
  2.0 0.4 13.5961 1.51889 1.55099
  2.0 0.2 52.1832 1.54297 1.55099
  8.0 0.4 -56.6640 -1.73834 -1.69821
  8.0 0.2 -225.6081 -1.70784 -1.69821
rs = 2, q = 0.2 kF: sum-rule epsilon = 52.4493
rs = 2, q = 0.2 kF: RPA epsilon = 34.0610
Exchange test: q/kF, Pi1*pi^3, Gx/(q^2/(4 kF^2))
  0.8  -0.98025  1.09807
  0.4  -0.99545  1.02276
  0.2  -0.99888  1.00559
Quadrature change at q = 0.2 kF: 4.7e-07 (relative)
```
